# Kinetic Monte Carlo of the surviving interstitial yield per implanted ion

## A case that can be solved by hand

Suppose that an implanted ion creates several vacancies and interstitials, each interstitial sitting on the site of its own vacancy. All these Frenkel pairs vanish at once. One defect remains: when the implanted atom takes a lattice site, one host atom is left over as an extra interstitial. It wanders until the surface captures it.

Let it hop on a simple cubic lattice of spacing $a$, with total rate $\Gamma$ shared equally by six directions. Its depth is $az$, with $z$ an integer, and the plane $z=0$ captures it. Two of the six directions change $z$, so the mean number of depth hops in time $t$ is

$$\tau=\Gamma t/3 .$$

Without the surface, the upward and downward hops are independent Poisson numbers, each of mean $\tau/2$. Their difference $W$ has the distribution

$$p_k=e^{-\tau}\sum_{m\ge0}\frac{(\tau/2)^{2m+|k|}}{m!\,(m+|k|)!}=e^{-\tau}I_{|k|}(\tau),$$

where $I_k$ is a modified Bessel function. A path that touches the surface and ends at $j>0$ can be reflected after its first contact. It then ends at $-j$ with the same probability. Conversely, every path ending at $-j$ has touched the surface. Subtracting these paths gives the survival probability

$$h(z,t)=P(W>-z)-P(W<-z)=P(W>-z)-P(W>z)=\sum_{k=-z+1}^{z}p_k .$$

The second equality uses the symmetry of $W$. Since $W$ has variance $\tau$, the continuum limit is $h\simeq\operatorname{erf}(z/\sqrt{2\tau})$. The yield in this special case is the mean of $h$ over the starting depths of the extra atoms. It is one at $t=0$ and falls towards zero. Even here, "one interstitial per ion" holds only before surface loss matters.

## The general model

There are $N$ ions, each with $F$ Frenkel pairs and one extra interstitial. Interstitials (I) and vacancies (V) now start on different sites and hop with total rates $\Gamma_I$ and $\Gamma_V$. Unlike defects annihilate when they share a site; like defects ignore each other. The cell is periodic laterally and unbounded in depth. There is no thermal generation, clustering, electric force or recombination barrier.

Let $N_I,N_V$ be the surviving numbers and $S_I,S_V$ the numbers captured by the surface. The yield at a chosen time $t$ is $Y=N_I/N$, and the net yield is $Y_{\rm net}=(N_I-N_V)/N$. They differ while vacancies remain.

Initially $N_I-N_V=(NF+N)-NF=N$. A hop inside the crystal changes no count. Recombination lowers $N_I$ and $N_V$ together. Surface capture moves one unit from $N_I$ to $S_I$, or from $N_V$ to $S_V$. Hence after every event

$$N_I-N_V+S_I-S_V=N. \tag{1}$$

Dividing by $N$ and solving for the yields gives

$$Y_{\rm net}=1+\frac{S_V-S_I}{N},\qquad Y=Y_{\rm net}+\frac{N_V}{N}. \tag{2}$$

If vacancies are immobile, $S_V=0$ and $Y_{\rm net}\le1$. If interstitials are immobile, $S_I=0$ and $Y_{\rm net}\ge1$. With $K$ recombinations so far, counting vacancies gives a second balance:

$$N_V+S_V+K=NF. \tag{3}$$

## Event scheme

In a given configuration the total event rate is $R=\Gamma_IN_I+\Gamma_VN_V$. The probability $q(s)$ that nothing happens for a time $s$ obeys $dq/ds=-Rq$, so $q=e^{-Rs}$. Setting $q=u$, with $u$ uniform between zero and one, gives the waiting time $s=-\ln u/R$. The next hop belongs to an interstitial with probability $\Gamma_IN_I/R$; within a species all defects are equally likely.

```text
place NF vacancies, NF displaced interstitials, N extra interstitials
remove unlike defects that share a site; count them in K
assert size(I) - size(V) = N
t = 0
repeat
    R = GammaI*size(I) + GammaV*size(V)
    t = t - ln(u)/R           (t = infinity if R = 0)
    for each unrecorded read-out time earlier than t
        record the present configuration
    stop if the last read-out is recorded
    choose species by its share of R, then a defect, then a direction
    if the new depth is 0
        delete the defect; add 1 to S of its species
    else
        move the defect
        if an unlike defect is on the new site
            delete both; add 1 to K
    assert size(I) - size(V) + S_I - S_V = N
    assert size(V) + S_V + K = N*F
```

The read-out comes before the event because the old configuration persists until the new clock time. The sizes in the assertions must be the lengths of the defect lists. If they were separate counters updated by the same statements, a defect lost from a list could go unnoticed. A map from sites to occupation numbers finds recombination partners quickly; it is recounted against the lists at each read-out.

The balances detect lost or duplicated defects and the removal of two like defects as a pair. They do not detect a wrong hop rate, a biased direction or the removal of a partner from the wrong site, since such faults leave both balances intact. The next two laws test the motion in depth. The first responds to a bias in depth but not to the hop rates; the second, for equal mobilities, also responds to the common rate, though only weakly when the net yield is near its maximum in time. Neither detects a purely lateral bias.

## First-moment law for any mobilities

Define, in lattice steps,

$$M=\sum_{I}z-\sum_{V}z .$$

A defect at $z$ changes its depth by $+1$ or $-1$ at equal rates, so hops give $M$ zero mean drift. A defect that reaches $z=0$ contributes nothing to $M$, so deleting it changes nothing. A recombining pair contributes $z-z=0$. At a fixed time the mean number of hops is finite, so these mean changes can be added:

$$E[M(t)]=M(0). \tag{4}$$

Let $\bar z_I$ and $\bar z_V$ be mean survivor depths, each defined as the expected depth sum divided by the expected number. With $Y$ and $N_V$ now denoting expected values, (4) reads

$$Y\bar z_I-\frac{N_V}{N}\bar z_V=\frac{M(0)}{N}=\bar z_{\rm ion}+F\Delta,$$

where $\bar z_{\rm ion}$ is the mean starting depth of the extra interstitials and $\Delta$ is the mean forward separation of a pair. If the vacancy term $N_V\bar z_V/N$ is negligible, then $Y=(\bar z_{\rm ion}+F\Delta)/\bar z_I$. A small $N_V$ alone is not enough when vacancies move, because the few survivors may lie deep. Many small separations can thus outweigh the single extra atom. This relation does not predict $Y$ alone, because $\bar z_I$ also depends on the dynamics.

The fixed time is essential. A lone walker is eventually captured with probability one, since $h\to0$ at long times. At the random moment of capture its depth is zero, whatever its start. Equation (4) therefore must not be transferred to the moment when the last vacancy disappears.

## Net yield for equal mobilities

Let $\Gamma_I=\Gamma_V=\Gamma$, and let $s$ be the time left before the read-out. Considering what a walker does in the next short interval gives

$$\frac{\partial h(z,s)}{\partial s}=\frac{\Gamma}{6}\,[h(z+1,s)+h(z-1,s)-2h(z,s)], \tag{5}$$

with $h(0,s)=0$ and $h(z,0)=1$ for $z\ge1$. The four lateral directions drop out because they leave $z$ unchanged.

Now follow $H=\sum_I h(z,s)-\sum_V h(z,s)$ as $s$ decreases to zero. For each defect, the passage of time contributes $-\partial h/\partial s$ to the drift, and hopping contributes the right-hand side of (5). They cancel. Surface capture changes nothing because $h(0,s)=0$, and a recombining pair contributes $h-h=0$. The mean of $H$ is therefore constant. At the read-out $H=N_I-N_V$, so

$$E[Y_{\rm net}(t)]=\frac1N\left[\sum_{I}h(z,t)-\sum_{V}h(z,t)\right]_{\text{starting sites}}. \tag{6}$$

Recombination affects both gross numbers, but not this mean difference. Unequal mobilities break the proof, because the two species then need different functions $h$.

Two limits show the content of (6). As $t\to0$, every $h$ tends to one and $Y_{\rm net}\to1$. When the diffusion length $\ell=a\sqrt\tau$ greatly exceeds all starting depths, $\operatorname{erf}(x)\simeq2x/\sqrt\pi$ gives $h\simeq\sqrt{2/\pi}\,az/\ell$, and hence

$$E[Y_{\rm net}]\simeq\sqrt{\frac2\pi}\,\frac{aM(0)}{N\ell}\propto t^{-1/2}.$$

The net yield finally decays, even if separation has first raised it above one.

## What same-site capture means

The lattice rule fixes an effective capture radius. The mean squared displacement is $a^2\Gamma t=6Dt$, so $D=\Gamma a^2/6$. Far from the surface, the mean number of visits to a site at a large distance $r$ is $\Gamma$ times the mean time spent there:

$$G(r)\simeq\Gamma a^3\int_0^\infty\frac{e^{-r^2/4Dt}}{(4\pi Dt)^{3/2}}\,dt=\frac{\Gamma a^3}{4\pi Dr}=\frac{6a}{4\pi r}.$$

Once the walker reaches the site, it makes on average $u$ visits, including the first. The chance of ever reaching it is thus $G(r)/u$. A continuum sphere of radius $R_c$ is reached with probability $R_c/r$, so

$$R_c=\frac{6a}{4\pi u}.$$

For the cubic walk $u=1.5164$. With $a=0.31$ nm, $R_c=6(0.31)/(4\pi\times1.5164)=0.098$ nm. From ten steps away, the lattice hitting probability is 0.03159 and $R_c/r$ is 0.03149. The capture radius is about a third of the spacing, so changing $a$ at fixed $D$ also changes the recombination physics.

## Example: boron-implanted SiC

The parameters are illustrative values chosen to resemble low-energy boron implantation in SiC; they are not fitted to it. The mean ion depth is 8 nm and the mean vacancy depth 5.5 nm, each with a spread of 2.5 nm. Each ion makes $F=16$ pairs with a forward separation of 1 nm and a random spread of 1 nm per axis. Vacancies spread laterally by 2 nm about the ion track. One effective sublattice stands for the carbon defects. It is simple cubic with $3.4\times10^{22}$ sites per cm$^3$, whereas the real carbon sublattice is close-packed with $4.8\times10^{22}$; a face-centred cubic walk with the same hop length would have $u=1.345$ and $R_c=0.078$ nm, about 20% smaller. The extra atom is thus treated as carbon, as if boron took a carbon site. Boron acting as the shallow acceptor sits on a silicon site and leaves a silicon interstitial, whose mobility may differ.

At 900 K, $kT=0.07756$ eV. An interstitial barrier of 0.9 eV and an attempt rate of $10^{13}$ s$^{-1}$ give

$$\Gamma_I=10^{13}e^{-0.9/0.07756}=9.1\times10^7\ {\rm s^{-1}},$$

or 1460 hops in 16 µs. The diffusion length is $\ell=0.31\sqrt{1460/3}=6.8$ nm. A vacancy barrier of 3.7 eV gives $3\times10^{-13}$ hops in that time, so $\Gamma_V$ is set to zero. Twelve independent cells hold ten ions each on a square of edge 9.92 nm, a dose of $1.0\times10^{13}$ cm$^{-2}$. All ions are in place before any defect hops, as after a cold implant that is annealed soon afterwards. The yields below do not apply to implantation at 900 K: at a flux of $10^{12}$ cm$^{-2}$ s$^{-1}$, ions reach one cell about 1 s apart. By then nearly all interstitials from earlier ions are gone, but their immobile vacancies remain and can capture the new ones. Errors below are standard errors over these cells.

Per ion, the SiC case develops as follows.

| $t$ (µs) | $Y$ | $N_V/N$ | $S_I/N$ |
|---:|---:|---:|---:|
| 0.2 | 15.58 | 14.66 | 0.08 |
| 2 | 10.02 | 9.69 | 0.68 |
| 8 | 5.24 | 5.94 | 1.70 |
| 16 | 3.73 | 4.91 | 2.18 |

At 16 µs, equation (2) reads $Y=1-2.18+4.91=3.73$, with an error of 0.12. This is no plateau: interstitials are still disappearing. The net yield is $-1.18\pm0.16$, because more than one interstitial per ion has reached the surface and the vacancies cannot follow.

With zero separation and the same vacancy and ion sites, the simulated yield is $0.72\pm0.05$; the mean of $h$ is 0.725. At this read-out, separation therefore raises the gross yield but lowers the net yield when only interstitials move.

In this example, mobile vacancies reverse the sign of the change in net yield. The next two cases keep the starting sites and the read-out time but are model comparisons, not SiC. With equal mobilities, $S_V/N=2.76$ exceeds $S_I/N=1.95$, and $Y_{\rm net}=1.81\pm0.14$. Equation (6) gives 1.89, of which the extra atoms supply 0.725 and the separated pairs 1.169. Equation (6) has a broad maximum of 1.99 near 9 µs, so any rate between a quarter of and 1.4 times the true one shifts the net yield by less than its error, and this agreement tests the hop rate only weakly; the zero-separation yield, which falls steadily as the rate grows, tests it better. With only vacancies mobile, $Y_{\rm net}=1+3.125=4.13\pm0.13$.

The pair term can be estimated by putting all pairs near 6 nm, midway between vacancy and interstitial. The slope of $h$ there is $\sqrt{2/\pi}\,e^{-6^2/(2\ell^2)}/\ell=0.079$ nm$^{-1}$, so 16 separations of 1.0 nm give about 1.3. The full sum over the starting sites is 1.17. It is lower mainly because the separations vary and $h$ curves downwards: near 6 nm its second derivative is $-6\times0.079/\ell^2=-0.010$ nm$^{-2}$, so a random spread of 1 nm lowers the sum by about $16\times0.005=0.08$. The 2.5 nm spread of pair depths, which averages the slope, removes a further 0.04 or so. The long-time formula would give $0.798\times24.0/6.84=2.8$ for the whole net yield; it does not yet apply, because $\ell$ is comparable with the starting depths.

The initial moment is $aM(0)/N=24.0$ nm. At 16 µs it is $26.4\pm2.0$ nm for SiC, $22.9\pm1.4$ nm for equal mobilities and $21.8\pm1.4$ nm with only vacancies mobile. These agree with (4) within 1.7 standard errors.

## Distance from the real material

Interstitials in SiC can bind to one another, which the base model forbids. If every meeting binds them permanently and immobilizes them, $Y$ at 16 µs rises from 3.7 to 9.5, of which 8.8 are bound. This is the largest shift among the variants simulated. Allowing capture from the six neighbouring sites instead lowers $Y$ to 2.3. For a relative permittivity of 9.7, the attraction energy of opposite unit charges equals $kT$ at a distance of 1.9 nm, the Coulomb length. This is about twenty times $R_c$ at 900 K, and the length scales as $1/T$, reaching 3.8 nm or about forty times $R_c$ at 450 K. Unscreened attraction could therefore matter greatly; its effect on $Y$ was not simulated. A recombination barrier would act against capture.

An error of 0.1 eV in the interstitial barrier changes the rate by a factor of 3.6. With immobile vacancies this only rescales time. A barrier higher by 0.1 eV makes 16 µs equivalent to 4.4 µs, where the table puts $Y$ between 5.2 and 10.0. The peak vacancy density is $3\times10^{20}$ cm$^{-3}$, or 0.3% of all atoms and 0.6% of the carbon sites, so the damage is dilute on average. Dopant activation in SiC uses much hotter anneals, roughly 1900 K. On the way there, the example's state is passed early: with heating at 10 K/s from room temperature, an interstitial has made 1460 hops by about 450 K. The 16 µs at 900 K thus stand for a number of hops, not for a real heating schedule. Silicon defects and antisites are absent, and the size of their effect is unknown here. The yield counts interstitials at one moment; it is not a dopant displacement. Nor does it alone predict transient enhanced diffusion. In the base model, an interstitial starting at 8 nm has only a 12% chance of escaping the surface for 1 ms at 900 K, so a lasting source would need some means of storing interstitials and releasing them later, such as clusters.

## Cost, stability and failure modes

Defect numbers never increase, so the expected number of events per cell is at most $t[\Gamma_IN_I(0)+\Gamma_VN_V(0)]$. For the SiC case this bound is $170\times1460\approx2.5\times10^5$. With a site map, an ordinary hop has a cost independent of the number of defects. A linear search for the partner's list entry is needed only at recombination, at most $NF$ times per cell. The six cases together took $4.5\times10^6$ events, and both balances held after each one. Halving the statistical error requires four times as many cells.

There is no time step and hence no step-size instability. If both species move at very different rates, however, the fast one can consume most events. Rounding can push a selected list index one place past the end, so it should be clamped.

A small lattice tests the event rates separately. Take a $2\times2$ periodic cross-section, interstitials at $(0,0,1)$ and $(1,1,2)$, a vacancy at $(0,1,2)$, $\Gamma_I=1$, $\Gamma_V=0.3$ and $t=3$. The master equation, cut off above layer six, has 7525 configurations and gives mean $N_I=1.101$ and $N_V=0.466$. Twenty thousand event histories give $1.100\pm0.005$ and $0.460\pm0.004$.

Several faults leave the number balance intact:

- **Recording after the event.** The stored configuration then belongs to a later time than its label.
- **Quoting net yield as gross yield.** In the SiC case they differ by 4.9 per ion at 16 µs.
- **Applying (4) or (6) to neighbour capture.** A recombining pair may then differ in depth by one step, so its contribution need not cancel.
- **Using too small a cell.** Here the lateral diffusion length per axis, 6.8 nm, is comparable with the 9.92 nm edge. Equations (4) and (6) are unaffected, but gross yields, and net yields at unequal mobilities, may depend on cell size. That dependence was not measured and should be checked by enlarging the cell at fixed dose.

## Numbers as computed

```
small lattice: 7525 states, 20000 runs
 mean N_I: master eq 1.1011, KMC 1.0998 +- 0.0046
 mean N_V: master eq 0.4661, KMC 0.4604 +- 0.0035
T 900 K, kT 0.07756 eV, barriers 0.9, 3.7 eV
attempt rate 1e+13 1/s, hop length 0.31 nm
cell edge 9.92 nm, 10 ions/cell, 12 cells
dose 1.016e+13 1/cm2, 16 pairs/ion
ion depth 8.0 +- 2.5 nm, V depth 5.5 +- 2.5 nm
V lateral spread 2.0 nm, I-V spread 1.0 nm per axis
forward I-V shift: set 1.0 nm, sampled 1.008 nm
I hop rate 9.125e+07 1/s, D_I 1.461e-08 cm2/s
hops per I in 16 us: 1460
rms depth change in 16 us: 6.84 nm
SiC case, per ion:  t(us)   I      V      S_I    I-V
    0.2  15.583  14.658  0.075  0.925
    2.0  10.017  9.692  0.675  0.325
    8.0  5.242  5.942  1.700  -0.700
   16.0  3.725  4.908  2.183  -1.183
all cases at 16 us, per ion: I +- error, V, S_I, S_V, I-V +- error
 SiC, V immobile: 3.725 +- 0.124, 4.908, 2.183, 0.000, -1.183 +- 0.159
 equal mobility: 2.700 +- 0.099, 0.892, 1.950, 2.758, 1.808 +- 0.141
 only V mobile: 5.575 +- 0.103, 1.450, 0.000, 3.125, 4.125 +- 0.129
 I-I binding: 9.467 +- 0.121, 9.550, 1.083, 0.000, -0.083 +- 0.052
 neighbour capture: 2.292 +- 0.089, 2.233, 0.942, 0.000, 0.058 +- 0.068
 zero separation: 0.717 +- 0.052, 0.000, 0.283, 0.000, 0.717 +- 0.052
bound I per ion in binding case: 8.792
equal-mobility law for I-V: 1.894 per ion
 extra atoms give 0.725, pairs give 1.169
zero-separation law for I: 0.725 per ion
largest lattice-continuum gap in h: 5.6e-05
depth moment at start: 24.01 nm per ion
 at end, SiC, V immobile: 26.37 +- 2.01 nm
 at end, equal mobility: 22.90 +- 1.39 nm
 at end, only V mobile: 21.76 +- 1.40 nm
 at end, I-I binding: 23.04 +- 1.02 nm
mean visits to start site u: 1.5164
capture radius: 0.0976 nm
hit chance from 10 steps: lattice 0.03159, radius/distance 0.03149
V hops in 16 us at 3.7 eV: 3.1e-13
peak V density 3.05e+20 1/cm3, 0.32 % of atoms
Coulomb length, unit charges, eps 9.7: 1.91 nm
rate factor for 0.1 eV barrier error: 3.63
events with both balances checked, six cases: 4542397
```
